# Equilibrium width of surface-stress stripe domains on an elastic half-space: a program that tests the result

```python
"""Equilibrium width of equal stripe domains driven by surface stress.

Result under test: the energy per area f(l) = [C1 - C2 ln(l/(pi a))]/l
has its minimum at l0 = pi a exp(1 + C1/C2), where
  l  = stripe width, a = Lorentzian half-width of the force at a wall,
  C1 = wall free energy per length,
  C2 = F^2 (1 - nu)/(2 pi mu), F = jump of surface stress at a wall,
  mu, nu = shear modulus and Poisson ratio of the half-space.
The logarithm is the limit l >> a of ln coth(pi a/l).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# ---------- half-space under a sinusoidal shear load (z > 0 is solid) ----------
x, z = sp.symbols("x z", real=True)
k, mu_s, nu_s, load = sp.symbols("k mu nu load", positive=True)
beta = load / (2 * mu_s * k)
ux = beta * (2 * (1 - nu_s) - k * z) * sp.exp(-k * z) * sp.cos(k * x)
uz = beta * (1 - 2 * nu_s + k * z) * sp.exp(-k * z) * sp.sin(k * x)
lame = 2 * mu_s * nu_s / (1 - 2 * nu_s)
exx, ezz = sp.diff(ux, x), sp.diff(uz, z)
exz = (sp.diff(ux, z) + sp.diff(uz, x)) / 2
sxx = lame * (exx + ezz) + 2 * mu_s * exx
szz = lame * (exx + ezz) + 2 * mu_s * ezz
sxz = 2 * mu_s * exz
assert sp.simplify(sp.diff(sxx, x) + sp.diff(sxz, z)) == 0
assert sp.simplify(sp.diff(sxz, x) + sp.diff(szz, z)) == 0
assert sp.simplify(szz.subs(z, 0)) == 0
assert sp.simplify(-sxz.subs(z, 0) - load * sp.cos(k * x)) == 0
# The density is A sin^2 + B cos^2, so its x-average is the mean of two phases.
density = (sxx * exx + szz * ezz + 2 * sxz * exz) / 2
average = (density.subs(x, 0) + density.subs(x, sp.pi / (2 * k))) / 2
stored = sp.integrate(sp.expand(sp.simplify(average)), (z, 0, sp.oo))
work_half = load**2 * (1 - nu_s) / (4 * mu_s * k)
assert sp.simplify(stored - work_half) == 0


# ---------- elastic energy of walls by an explicit sum over modes ----------
def mode_energy(positions, signs, period, core, force=1.0, compliance=2 * np.pi):
    """Relaxation energy per area; the default units make C2 = 1."""
    count = int(3.3 * period / core) + 20
    wave = 2 * np.pi * np.arange(1, count + 1) / period
    amplitude = np.zeros(count, dtype=complex)
    for position, sign in zip(positions, signs):
        amplitude += sign * np.exp(-1j * wave * position)
    amplitude *= force / period * np.exp(-wave * core)
    return -np.sum(np.abs(amplitude) ** 2 * compliance / wave)


def stripe_energy(width, fraction=0.5, core=1.0, **material):
    return mode_energy([0.0, 2 * width * fraction], [1, -1],
                       2 * width, core, **material)


# Fourier transform of the Lorentzian wall force
for wavenumber in (0.5, 1.7):
    transform = 2 * quad(lambda s: 1 / (np.pi * (1 + s * s)), 0, np.inf,
                         weight="cos", wvar=wavenumber)[0]
    assert abs(transform - np.exp(-wavenumber)) < 1e-6

# closed form for any domain fraction, and equal widths as the lowest state
for width in (3.0, 40.0):
    for fraction in (0.2, 0.37, 0.5):
        closed = -np.log(1 + (np.sin(np.pi * fraction)
                              / np.sinh(np.pi / width)) ** 2) / (2 * width)
        assert abs(stripe_energy(width, fraction) / closed - 1) < 1e-9
    best = minimize_scalar(lambda p: stripe_energy(width, p),
                           bounds=(0.1, 0.85), method="bounded")
    assert abs(best.x - 0.5) < 1e-4

# real-space road: logarithmic interactions of smeared walls. The outermost
# wall has half weight (neutral array); the truncation error is about 1/N.
smeared_log = quad(lambda t: 2 / np.pi * np.log(2 * np.tan(t)), 0, np.pi / 2)[0]
assert abs(smeared_log - np.log(2)) < 1e-6
number = np.arange(1, 20001)
weight = 2.0 * (-1.0) ** number
weight[-1] /= 2
for width in (3.0, 40.0):
    per_wall = np.log(2) + np.sum(weight * 0.5 * np.log((number * width) ** 2 + 4))
    assert abs(per_wall - width * stripe_energy(width)) < 2e-4


# ---------- minimum with the full core law ----------
def full_minimum(ratio):
    guess = 1 + ratio + np.log(np.pi)
    found = minimize_scalar(lambda t: ratio * np.exp(-t) + stripe_energy(np.exp(t)),
                            bounds=(guess - 0.8, guess + 0.8), method="bounded",
                            options={"xatol": 1e-9})
    return np.exp(found.x)


for ratio in (0.5, 1.0, 2.0):
    small = np.exp(-1 - ratio)
    relative = full_minimum(ratio) * small / np.pi
    # next order in the expansion is of size small**4
    assert abs(relative - (1 - small**2)) < 2 * small**4 + 1e-5

scan = np.geomspace(0.5, 500, 400)
scan_elastic = np.array([stripe_energy(w) for w in scan])


def stationary_points(ratio):
    slope_sign = np.sign(np.diff(ratio / scan + scan_elastic))
    return int(np.sum(slope_sign[1:] != slope_sign[:-1]))


counts = {r: stationary_points(r) for r in (0.5, -0.2, -0.5)}
assert counts == {0.5: 1, -0.2: 2, -0.5: 0}
threshold = minimize_scalar(
    lambda s: -np.log(np.tanh(s)) - 2 * s / np.sinh(2 * s),
    bounds=(0.2, 3), method="bounded").fun
assert stationary_points(threshold + 0.02) == 2
assert stationary_points(threshold - 0.02) == 0

# ---------- worked example: rough values in the regime of Si(001) ----------
eV = constants.e
kB = constants.k / eV                      # eV/K
stress_jump = 1.0                          # N/m
shear, poisson = 70.0, 0.22                # GPa, 1
core = 0.4                                 # nm
C1 = 0.05                                  # eV/nm at the working temperature
temperature = 700.0                        # K
kink_energy, kink_unit = 0.10, 0.77        # eV, nm
step_height = 0.136                        # nm
c11, c12, c44 = 166.0, 64.0, 80.0          # GPa


def elastic_constant(jump, compliance):
    """C2 in eV/nm from N/m and 1/GPa."""
    return jump**2 * compliance * 1e-9 / (2 * np.pi) / eV * 1e-9


def equilibrium_width(wall, elastic):
    return np.pi * core * np.exp(1 + wall / elastic)


compliance = (1 - poisson) / shear
C2 = elastic_constant(stress_jump, compliance)
width0 = equilibrium_width(C1, C2)


def log_law(width):
    return (C1 - C2 * np.log(width / (np.pi * core))) / width


numerical = minimize_scalar(lambda t: log_law(np.exp(t)) * 1e5,
                            bounds=(np.log(5), np.log(5e4)), method="bounded",
                            options={"xatol": 1e-10})
width_numerical = np.exp(numerical.x)
assert abs(width_numerical / width0 - 1) < 1e-5
depth = log_law(width0)
assert abs(depth / (-C2 / width0) - 1) < 1e-10
h = 1e-3 * width0
curvature = (log_law(width0 + h) - 2 * depth + log_law(width0 - h)) / h**2
assert abs(curvature * width0**3 / C2 - 1) < 1e-3
half_ratio, double_ratio = log_law(width0 / 2) / depth, log_law(2 * width0) / depth
assert abs(half_ratio - 2 * (1 - np.log(2))) < 1e-9
assert abs(double_ratio - (1 + np.log(2)) / 2) < 1e-9
# physical prefactor: mode sum in SI units against the log law
si_energy = stripe_energy(width0 * 1e-9, core=core * 1e-9, force=stress_jump,
                          compliance=compliance * 1e-9) / eV * 1e-18
assert abs(si_energy / (log_law(width0) - C1 / width0) - 1) < 1e-4
width_full = core * full_minimum(C1 / C2)
assert abs(width_full / width0 - 1) < 1e-4
core_shift = np.exp(-2 * (1 + C1 / C2))


# ---------- neglected: elastic anisotropy, walls along <110> on (001) ----------
def surface_compliance(a11, a12, a44):
    """Tangential surface compliance (1/GPa) by an angular average."""
    d = np.eye(3)
    r = np.sqrt(0.5)
    axes = np.array([[r, r, 0], [r, -r, 0], [0, 0, 1]])
    tensor = (a12 * np.einsum("ij,kl->ijkl", d, d)
              + a44 * (np.einsum("ik,jl->ijkl", d, d)
                       + np.einsum("il,jk->ijkl", d, d))
              + (a11 - a12 - 2 * a44)
              * np.einsum("ip,jp,kp,lp->ijkl", axes, axes, axes, axes))
    total = np.zeros((3, 3))
    angles = np.arange(200) * np.pi / 200
    for angle in angles:
        n = np.array([np.cos(angle), 0, np.sin(angle)])
        m = np.array([-np.sin(angle), 0, np.cos(angle)])
        nn = np.einsum("ijkl,j,l->ik", tensor, n, n)
        nm = np.einsum("ijkl,j,l->ik", tensor, n, m)
        mm = np.einsum("ijkl,j,l->ik", tensor, m, m)
        total += nn - nm @ np.linalg.solve(mm, nm.T)
    return np.linalg.inv(total / len(angles))[0, 0]


lame_value = 2 * shear * poisson / (1 - 2 * poisson)
isotropic_check = surface_compliance(lame_value + 2 * shear, lame_value, shear)
assert abs(isotropic_check / compliance - 1) < 1e-9
compliance_cubic = surface_compliance(c11, c12, c44)
C2_cubic = elastic_constant(stress_jump, compliance_cubic)
width_cubic = equilibrium_width(C1, C2_cubic)


# ---------- neglected: temperature change through independent kinks ----------
def kink_term(T):
    """Lowering of the step free energy by kinks, eV/nm."""
    return kB * T / kink_unit * np.log(1 / np.tanh(kink_energy / (2 * kB * T)))


jumps = np.arange(-200, 201)
boltzmann = np.exp(-kink_energy * np.abs(jumps) / (kB * temperature))
explicit = kB * temperature / kink_unit * np.log(boltzmann.sum())
assert abs(explicit / kink_term(temperature) - 1) < 1e-10
C1_at = {T: C1 + kink_term(temperature) - kink_term(T) for T in (600.0, 800.0)}
width_at = {T: equilibrium_width(C1_at[T], C2) for T in C1_at}
C1_cold = C1 + kink_term(temperature)

# ---------- neglected: wandering of one step between fixed neighbours ----------
# This estimate leaves out the elastic interaction of a bent wall with itself.
# On Si(001) the stress along the wall jumps with the opposite sign, and with
# the values used here that interaction lowers the stiffness by 0.15 to 0.18 eV/nm
# for bends 2 to 5 stripe widths long, more than the kinks supply. Straight walls
# are then unstable, so the rms value is not a prediction for Si(001).
# Periodic images of the moved wall change the constant by about 0.2 %.
walls, spacing, shift = 32, 50.0, 2.5
places = spacing * np.arange(walls)
signs = (-1.0) ** np.arange(walls)
moved = places.copy()
moved[0] += shift
period = walls * spacing
cost = period * (mode_energy(moved, signs, period, 1.0)
                 - mode_energy(places, signs, period, 1.0))
assert abs(cost / (0.5 * np.pi**2 / (3 * spacing**2) * shift**2) - 1) < 0.01
spring = C2 * np.pi**2 / (3 * width0**2)
mean_square_jump = np.sum(jumps**2 * boltzmann) / boltzmann.sum()
stiffness = kB * temperature / (kink_unit * mean_square_jump)
spread = quad(lambda q: 1 / (2 + 3 * q * q), -np.inf, np.inf)[0] / (2 * np.pi)
assert abs(spread - 1 / (2 * np.sqrt(2 * 3))) < 1e-8
wander = np.sqrt(kB * temperature / (2 * np.sqrt(spring * stiffness)))

# ---------- neglected: error of the stress jump, and miscut ----------
width_force = {s: equilibrium_width(C1, elastic_constant(s * stress_jump, compliance))
               for s in (0.9, 1.1)}
miscut_equal = np.degrees(np.arctan(step_height / width0))
miscut_width = step_height / np.tan(np.radians(0.1))

print("INPUTS (rough, regime of Si(001))")
print(f"surface-stress jump F        {stress_jump:.2f} N/m")
print(f"shear modulus                {shear:.0f} GPa")
print(f"Poisson ratio                {poisson:.2f}")
print(f"core half-width a            {core:.2f} nm")
print(f"wall free energy C1          {C1:.3f} eV/nm")
print(f"working temperature          {temperature:.0f} K")
print("RESULTS")
print(f"elastic constant C2          {C2:.5f} eV/nm")
print(f"ratio C1/C2                  {C1 / C2:.3f}")
print(f"pi a                         {np.pi * core:.4f} nm")
print(f"equilibrium width l0         {width0:.1f} nm = {width0 / 1000:.3f} um")
print(f"width by minimising log law  {width_numerical:.1f} nm")
print(f"width with full core law     {width_full:.1f} nm")
print(f"relative core shift x0^2     {core_shift:.2e}")
print(f"energy at minimum            {depth:.3e} eV/nm^2")
print(f"f(l0/2)/f(l0)                {half_ratio:.3f}")
print(f"f(2 l0)/f(l0)                {double_ratio:.3f}")
print("FULL CORE LAW, NUMBER OF STATIONARY WIDTHS")
for ratio, count in counts.items():
    print(f"C1/C2 = {ratio:5.2f}                {count}")
print(f"lowest C1/C2 with a minimum  {threshold:.3f}")
print("NEGLECTED EFFECTS")
print(f"cubic constants c11 c12 c44  {c11:.0f} {c12:.0f} {c44:.0f} GPa")
print(f"isotropic compliance         {compliance:.5f} 1/GPa")
print(f"cubic compliance             {compliance_cubic:.5f} 1/GPa")
print(f"C2 with cubic elasticity     {C2_cubic:.5f} eV/nm")
print(f"width, cubic elasticity      {width_cubic:.1f} nm")
print(f"kink energy, kink unit       {kink_energy:.2f} eV, {kink_unit:.2f} nm")
print(f"implied C1 at 0 K            {C1_cold:.4f} eV/nm")
for T in C1_at:
    print(f"C1 at {T:.0f} K                  {C1_at[T]:.4f} eV/nm")
    print(f"width at {T:.0f} K               {width_at[T]:.1f} nm")
for s in width_force:
    print(f"width for F = {s * stress_jump:.1f} N/m        {width_force[s]:.1f} nm")
print(f"kink-only step stiffness     {stiffness:.3f} eV/nm")
print(f"restoring constant           {spring:.2e} eV/nm^3")
print(f"wander, no self-interaction  {wander:.1f} nm")
print(f"that wander / l0             {wander / width0:.3f}")
print(f"step height                  {step_height:.3f} nm")
print(f"miscut with terrace = l0     {miscut_equal:.4f} degree")
print(f"terrace at 0.1 degree miscut {miscut_width:.1f} nm")
print("all assertions hold")
```

It prints:

```
INPUTS (rough, regime of Si(001))
surface-stress jump F        1.00 N/m
shear modulus                70 GPa
Poisson ratio                0.22
core half-width a            0.40 nm
wall free energy C1          0.050 eV/nm
working temperature          700 K
RESULTS
elastic constant C2          0.01107 eV/nm
ratio C1/C2                  4.517
pi a                         1.2566 nm
equilibrium width l0         312.8 nm = 0.313 um
width by minimising log law  312.8 nm
width with full core law     312.8 nm
relative core shift x0^2     1.61e-05
energy at minimum            -3.539e-05 eV/nm^2
f(l0/2)/f(l0)                0.614
f(2 l0)/f(l0)                0.847
FULL CORE LAW, NUMBER OF STATIONARY WIDTHS
C1/C2 =  0.50                1
C1/C2 = -0.20                2
C1/C2 = -0.50                0
lowest C1/C2 with a minimum  -0.280
NEGLECTED EFFECTS
cubic constants c11 c12 c44  166 64 80 GPa
isotropic compliance         0.01114 1/GPa
cubic compliance             0.01102 1/GPa
C2 with cubic elasticity     0.01095 eV/nm
width, cubic elasticity      328.4 nm
kink energy, kink unit       0.10 eV, 0.77 nm
implied C1 at 0 K            0.0802 eV/nm
C1 at 600 K                  0.0607 eV/nm
width at 600 K               820.6 nm
C1 at 800 K                  0.0375 eV/nm
width at 800 K               100.7 nm
width for F = 0.9 N/m        902.5 nm
width for F = 1.1 N/m        142.8 nm
kink-only step stiffness     0.135 eV/nm
restoring constant           3.72e-07 eV/nm^3
wander, no self-interaction  11.6 nm
that wander / l0             0.037
step height                  0.136 nm
miscut with terrace = l0     0.0249 degree
terrace at 0.1 degree miscut 77.9 nm
all assertions hold
```
